# Force Constant of a Si–H Stretch from Its Absorption Wavenumber: a numerical check

```python
"""
Result under test: a Si-H stretch at wavenumber nu = 2200 cm^-1, modelled as a
free harmonic diatomic, has force constant k = mu*(2*pi*c*nu)^2, near 277 N/m.
mu = m_H*m_Si/(m_H+m_Si) is the reduced mass and c the speed of light.
Also tested: the deuterium shift, the effect of a spring K tying Si to a rigid
wall, and the effect of Morse anharmonicity X (fundamental = nu_e - 2X).
Force matrices and grid Hamiltonians provide the independent results.
"""
import numpy as np
from scipy import constants as const

U = const.atomic_mass
HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
AU_FORCE_CONSTANT = HARTREE / BOHR**2                   # N/m
CM_TO_HARTREE = const.h * const.c * 100.0 / HARTREE

# Inputs: atomic masses in u, wavenumbers in cm^-1, spring constant in N/m
mass_h, mass_d, mass_si = 1.008, 2.014, 28.085
nu = 2200.0
wall_spring = 300.0
anharmonicity = 35.0


def reduced_mass(m1, m2):
    return m1 * m2 / (m1 + m2)


def angular_frequency(wavenumber):
    return 2.0 * np.pi * const.c * 100.0 * wavenumber


def normal_modes(m_light, m_heavy, k_bond, k_wall=0.0):
    """Wavenumbers (cm^-1) and mass-weighted modes of wall--heavy--light."""
    force = np.array([[k_bond, -k_bond], [-k_bond, k_bond + k_wall]])
    masses = np.array([m_light, m_heavy]) * U
    values, vectors = np.linalg.eigh(force / np.sqrt(np.outer(masses, masses)))
    # abs removes a possible rounding-level negative sign of the free translation
    return np.sqrt(np.abs(values)) / (2 * np.pi * const.c * 100), vectors


def grid_fundamental(potential, mass_au):
    """0 to 1 transition in cm^-1 from a sinc-grid Hamiltonian, atomic units."""
    x = np.linspace(-1.6, 1.6, 161)
    step = x[1] - x[0]
    index = np.arange(x.size)
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3.0, 2.0 * sign / safe**2)
    kinetic = kinetic / (2.0 * mass_au * step**2)
    levels = np.linalg.eigvalsh(kinetic + np.diag(potential(x)))
    return (levels[1] - levels[0]) / CM_TO_HARTREE


# Main result
mu = reduced_mass(mass_h, mass_si)
omega = angular_frequency(nu)
k = mu * U * omega**2
k_au = k / AU_FORCE_CONSTANT
mu_au = mu * U / const.m_e
assert abs(k - 277.0) < 1.0

# Free two-atom motion: one translation and one stretch
free_nu, free_vectors = normal_modes(mass_h, mass_si, k)
assert free_nu[0] < 1e-2
assert abs(free_nu[1] - nu) < 1e-6
h_share = free_vectors[0, 1]**2
assert abs(h_share - mass_si / (mass_h + mass_si)) < 1e-10
displacements = free_vectors[:, 1] / np.sqrt([mass_h, mass_si])
amplitude_ratio = abs(displacements[0] / displacements[1])
assert abs(amplitude_ratio - mass_si / mass_h) < 1e-8

# Quantum absorption line of the same harmonic spring
harmonic_line = grid_fundamental(lambda x: 0.5 * k_au * x**2, mu_au)
assert abs(harmonic_line - nu) < 1e-3

# Sensitivity; the neglected quadratic term is about 0.2 percent of the change
delta_nu = 10.0
delta_k = mu * U * angular_frequency(nu + delta_nu)**2 - k
assert abs(delta_k / (2 * k * delta_nu / nu) - 1.0) < 0.005

# Deuterium substitution at unchanged force constant
mu_d = reduced_mass(mass_d, mass_si)
nu_d = nu * np.sqrt(mu / mu_d)
assert abs(normal_modes(mass_d, mass_si, k)[0][1] - nu_d) < 1e-6

# Silicon held by a finite spring, then silicon clamped
inertia_h = mass_h * U * omega**2
inertia_si = mass_si * U * omega**2
k_wall_model = (inertia_h * (inertia_si - wall_spring)
                / (inertia_h + inertia_si - wall_spring))
wall_nu = normal_modes(mass_h, mass_si, k_wall_model, wall_spring)[0]
assert abs(wall_nu[1] - nu) < 1e-6
assert k_wall_model < k
shifted_nu = normal_modes(mass_h, mass_si, k, wall_spring)[0][1]
assert shifted_nu > nu
k_clamped = inertia_h
assert abs(normal_modes(mass_h, 1e9, k_clamped)[0][1] - nu) < 1e-4

# Morse bond with the same fundamental
nu_e = nu + 2.0 * anharmonicity
k_e = k * (nu_e / nu)**2
morse_a = np.sqrt(2.0 * mu_au * anharmonicity * CM_TO_HARTREE)
morse_depth = k_e / AU_FORCE_CONSTANT / (2.0 * morse_a**2)


def morse(x):
    return morse_depth * (1.0 - np.exp(-morse_a * x))**2


morse_line = grid_fundamental(morse, mu_au)
assert abs(morse_line - nu) < 1e-3
h = 1e-3
curvature = (morse(h) - 2.0 * morse(0.0) + morse(-h)) / h**2
curvature *= AU_FORCE_CONSTANT
assert abs(curvature / k_e - 1.0) < 1e-5
assert abs(k_e - k) > abs(k_wall_model - k)

print(f"Input Si-H wavenumber: {nu:.0f} cm^-1")
print(f"Input mass of H: {mass_h:.3f} u")
print(f"Input mass of D: {mass_d:.3f} u")
print(f"Input mass of Si: {mass_si:.3f} u")
print(f"Atomic mass unit: {U:.6e} kg")
print(f"Speed of light: {const.c:.0f} m/s")
print(f"Reduced mass of Si-H: {mu:.5f} u")
print(f"Reduced mass of Si-H in SI: {mu * U:.5e} kg")
print(f"Angular frequency: {omega:.5e} rad/s")
print(f"Force constant k: {k:.2f} N/m")
print(f"Force constant k: {k_au:.4f} hartree/bohr^2")
print(f"Stretch from two-atom force matrix: {free_nu[1]:.3f} cm^-1")
print(f"Harmonic line from grid Hamiltonian: {harmonic_line:.3f} cm^-1")
print(f"Hydrogen share of kinetic energy: {100 * h_share:.2f} percent")
print(f"H to Si displacement ratio: {amplitude_ratio:.2f} (no unit)")
print(f"Chosen wavenumber increase: {delta_nu:.0f} cm^-1")
print(f"Resulting increase of k: {delta_k:.2f} N/m")
print(f"Reduced mass of Si-D: {mu_d:.5f} u")
print(f"Predicted harmonic Si-D wavenumber: {nu_d:.1f} cm^-1")
print(f"Chosen wall spring K: {wall_spring:.0f} N/m")
print(f"Silicon inertia term m_Si omega^2: {inertia_si:.0f} N/m")
print(f"k inferred with wall spring: {k_wall_model:.2f} N/m")
print(f"Change of k due to wall: {100 * (k_wall_model / k - 1):.2f} percent")
print(f"Line shift by wall at fixed k: {shifted_nu - nu:.2f} cm^-1")
print(f"k inferred with Si clamped: {k_clamped:.2f} N/m")
print(f"Chosen anharmonicity X: {anharmonicity:.0f} cm^-1")
print(f"Harmonic wavenumber nu_e of Morse bond: {nu_e:.0f} cm^-1")
print(f"Morse range parameter a: {morse_a:.4f} bohr^-1")
print(f"Morse depth D: {morse_depth:.4f} hartree")
print(f"Morse fundamental from grid: {morse_line:.3f} cm^-1")
print(f"Curvature k_e of Morse bond: {k_e:.2f} N/m")
print(f"Excess of k_e over k: {100 * (k_e / k - 1):.2f} percent")
print("success")
```

Printed output:

```
Input Si-H wavenumber: 2200 cm^-1
Input mass of H: 1.008 u
Input mass of D: 2.014 u
Input mass of Si: 28.085 u
Atomic mass unit: 1.660539e-27 kg
Speed of light: 299792458 m/s
Reduced mass of Si-H: 0.97308 u
Reduced mass of Si-H in SI: 1.61583e-27 kg
Angular frequency: 4.14403e+14 rad/s
Force constant k: 277.49 N/m
Force constant k: 0.1782 hartree/bohr^2
Stretch from two-atom force matrix: 2200.000 cm^-1
Harmonic line from grid Hamiltonian: 2200.000 cm^-1
Hydrogen share of kinetic energy: 96.54 percent
H to Si displacement ratio: 27.86 (no unit)
Chosen wavenumber increase: 10 cm^-1
Resulting increase of k: 2.53 N/m
Reduced mass of Si-D: 1.87924 u
Predicted harmonic Si-D wavenumber: 1583.1 cm^-1
Chosen wall spring K: 300 N/m
Silicon inertia term m_Si omega^2: 8009 N/m
k inferred with wall spring: 277.11 N/m
Change of k due to wall: -0.13 percent
Line shift by wall at fixed k: 1.48 cm^-1
k inferred with Si clamped: 287.45 N/m
Chosen anharmonicity X: 35 cm^-1
Harmonic wavenumber nu_e of Morse bond: 2270 cm^-1
Morse range parameter a: 0.7522 bohr^-1
Morse depth D: 0.1677 hartree
Morse fundamental from grid: 2200.000 cm^-1
Curvature k_e of Morse bond: 295.43 N/m
Excess of k_e over k: 6.46 percent
success
```
